# Noise of weak tunnelling from detailed balance, with a thin-oxide example: a program that tests the result

```python
# Result under test: weak tunnelling between electrodes at one temperature T gives
#   S = 2 e I coth(e V / 2 k T)    (one-sided, low-frequency current noise)
# I: mean current, V: bias, e: elementary charge, k: Boltzmann constant.
# Limits: S -> 4 k T G at small V (G = dI/dV at V = 0), S -> 2 e I at large V.
# Example: thin SiO2 between n+ silicon electrodes. Energies are in eV, lengths in m.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid, solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, m0 = const.e, const.hbar, const.m_e
kb = const.k / e                       # eV per kelvin
T = 300.0
kT = kb * T
thickness, area = 1.5e-9, 100e-12
barrier, mass_oxide = 3.1, 0.5         # barrier above the silicon band edge
doping = 1e26                          # per cubic metre
mass_long, mass_trans = 0.92, 0.19     # silicon valley masses
eps_oxide, eps_silicon = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0


def coth(x):
    return 1 / np.tanh(x)


# ---- electron density and Fermi level of the electrodes
mass_dos = (mass_long * mass_trans**2) ** (1 / 3)
band_density = 12 * (mass_dos * m0 * const.k * T / (2 * np.pi * hbar**2)) ** 1.5


def density(level):
    """Electron density for a Fermi level 'level' above the band edge."""
    y = np.linspace(0, 9, 601)
    occupation = expit(np.asarray(level)[..., None] / kT - y**2)
    return band_density * 4 / np.sqrt(np.pi) * trapezoid(y**2 * occupation, y)


fermi_bulk = brentq(lambda level: density(level) - doping, -0.1, 0.4)

# ---- transmission and event rates
nodes, weights = np.polynomial.legendre.leggauss(24)
position, weights = (nodes + 1) / 2, weights / 2


def wkb(energy, drop):
    height = np.maximum(barrier - energy[:, None] - drop * position, 0)
    decay = np.sqrt(2 * mass_oxide * m0 * e * height) / hbar
    return np.exp(-2 * thickness * decay @ weights)


def matched(energy, drop):
    """Wave matching at a rectangular barrier of the mean height.

    Simplified: equal velocities on both sides, longitudinal mass for all valleys.
    """
    height = barrier - energy - drop / 2
    decay = np.sqrt(2 * mass_oxide * m0 * e * height) / hbar
    ratio = np.sqrt(energy / mass_long) / np.sqrt(height / mass_oxide)
    return 1 / (1 + (ratio + 1 / ratio)**2 / 4 * np.sinh(decay * thickness)**2)


transverse_mass = 2 * mass_trans + 4 * np.sqrt(mass_long * mass_trans)
rate_scale = area * transverse_mass * m0 * e**2 / (2 * np.pi**2 * hbar**3)


def event_rates(bias, temp=T, temp_right=None, fermi=fermi_bulk,
                drop=None, transmission=wkb):
    """Forward rate, backward rate and the Pauli term of second order in D."""
    drop = bias if drop is None else drop
    temp_right = temp if temp_right is None else temp_right
    mu_left, mu_right = fermi, fermi - bias
    top = max(mu_left, mu_right) + 30 * kb * max(temp, temp_right)
    energy = np.linspace(max(0, -drop) + 1e-9, top, 4001)
    D = transmission(energy, drop)
    modes = cumulative_trapezoid(D, energy, initial=0)
    modes_squared = cumulative_trapezoid(D**2, energy, initial=0)
    arg_left = (mu_left - energy) / (kb * temp)
    arg_right = (mu_right - energy) / (kb * temp_right)
    f_left, f_right = expit(arg_left), expit(arg_right)
    forward = trapezoid(modes * f_left * expit(-arg_right), energy)
    backward = trapezoid(modes * f_right * expit(-arg_left), energy)
    pauli = trapezoid(modes_squared * (f_left - f_right)**2, energy)
    return rate_scale * np.array([forward, backward, pauli])


def current(bias, **options):
    forward, backward, _ = event_rates(bias, **options)
    return e * (forward - backward)


def noise(bias, **options):
    forward, backward, _ = event_rates(bias, **options)
    return 2 * e**2 * (forward + backward)


def noise_ratio(bias, **options):
    return noise(bias, **options) / (2 * e * current(bias, **options))


# ---- test: WKB quadrature against the integral of a linear barrier
probe = np.array([fermi_bulk])
start, end = barrier - fermi_bulk, barrier - fermi_bulk - 1.0
action = (4 / 3 * thickness * np.sqrt(2 * mass_oxide * m0 * e) / hbar
          * (start**1.5 - end**1.5) / 1.0)
assert abs(wkb(probe, 1.0)[0] / np.exp(-action) - 1) < 1e-8

# ---- test: matched transmission against a direct solution for the amplitudes
decay = np.sqrt(2 * mass_oxide * m0 * e * start) / hbar
u, w = np.sqrt(fermi_bulk / mass_long), np.sqrt(start / mass_oxide)
grow, fall = np.exp(decay * thickness), np.exp(-decay * thickness)
system = np.array([[1, -1, -1, 0], [-1j * u, -w, w, 0],
                   [0, grow, fall, -1], [0, w * grow, -w * fall, -1j * u]])
amplitudes = np.linalg.solve(system, np.array([-1, -1j * u, 0, 0]))
assert abs(abs(amplitudes[3])**2 / matched(probe, 0.0)[0] - 1) < 1e-6

# ---- test: detailed balance and the noise formula for different barriers
for bias in (0.001, 0.025, 0.1, 0.4):
    for shape in (wkb, matched):
        forward, backward, _ = event_rates(bias, transmission=shape)
        assert abs(backward / forward * np.exp(bias / kT) - 1) < 1e-8
        ratio = noise_ratio(bias, transmission=shape)
        assert abs(ratio / coth(bias / (2 * kT)) - 1) < 1e-8
assert abs(current(-0.1) / current(0.1) + 1) < 1e-6

# ---- test: both limits, with G from differentiating the current
# The transmission sum depends on |V| (barrier tilt, higher band edge), so I/V
# departs from G linearly in |V| and the difference step must be very small.
step = 1e-6
conductance = (current(step) - current(-step)) / (2 * step)


def departure(bias):
    return current(bias) / (conductance * bias) - 1


assert abs(departure(2e-4) / departure(1e-4) - 2) < 0.05
johnson = 4 * const.k * T * conductance
assert abs(noise(0.0) / johnson - 1) < 1e-4
small = 0.010
excess = noise(small) * small / (4 * const.k * T * current(small)) - 1
assert abs(excess / ((small / kT)**2 / 12) - 1) < 0.01
assert abs(noise_ratio(1.0) - 1) < 1e-10
bias_one_percent = kT * np.log(201)
assert abs(noise_ratio(bias_one_percent) - 1.01) < 1e-7


# ---- test: exact quantum evolution of two fermion chains joined by a link
def chain_counting(link, mu=0.15, temp=0.2, sites=200, times=(60, 150)):
    """Growth rates of mean and variance of the charge moved (hopping = hbar = 1)."""
    chain = np.diag(np.ones(sites - 1), 1)
    chain = chain + chain.T
    levels, states = np.linalg.eigh(chain)
    full, filled = np.zeros((2, 2 * sites, 2 * sites))
    for block, potential in ((slice(0, sites), mu), (slice(sites, None), -mu)):
        full[block, block] = chain
        filled[block, block] = (states * expit((potential - levels) / temp)) @ states.T
    full[sites - 1, sites] = full[sites, sites - 1] = link
    levels, states = np.linalg.eigh(full)
    right = np.diag(np.repeat([0.0, 1.0], sites))
    empty = np.eye(2 * sites) - filled
    moments = []
    for time in times:
        evolve = (states * np.exp(-1j * levels * time)) @ states.T
        moved = evolve.conj().T @ right @ evolve - right
        mean = np.trace(moved @ filled).real
        variance = np.sum((moved @ filled) * (moved @ empty).T).real
        moments.append((mean, variance))
    return (np.array(moments[1]) - np.array(moments[0])) / (times[1] - times[0])


def chain_scattering(link, mu=0.15, temp=0.2):
    energy = np.linspace(-2, 2, 8001)
    cosine = energy / 2
    sine = np.sqrt(np.maximum(1 - cosine**2, 0))
    D = 4 * link**2 * sine**2 / abs(1 - link**2 * (cosine + 1j * sine)**2)**2
    left, right = expit((mu - energy) / temp), expit((-mu - energy) / temp)
    poisson = D * (left * (1 - right) + right * (1 - left))
    pauli = D**2 * (left - right)**2
    mean = trapezoid(D * (left - right), energy) / (2 * np.pi)
    return mean, trapezoid(poisson - pauli, energy) / (2 * np.pi), D.max()


weak, strong = chain_counting(0.05), chain_counting(0.3)
weak_theory, strong_theory = chain_scattering(0.05), chain_scattering(0.3)
chain_coth = coth(0.3 / (2 * 0.2))
assert abs(weak[1] / weak[0] / chain_coth - 1) < 0.01
for exact, theory in ((weak, weak_theory), (strong, strong_theory)):
    assert abs(exact[0] / theory[0] - 1) < 0.01
    assert abs(exact[1] / theory[1] - 1) < 0.01
assert strong[1] / strong[0] < 0.97 * chain_coth

# ---- test: spectrum of a simulated train of forward and backward events
forward25, backward25, _ = event_rates(0.025)
rng = np.random.default_rng(7)
bins = 2**21
arrival = np.cumsum(rng.exponential(size=bins + 25000))
sign = np.where(rng.random(arrival.size) < forward25 / (forward25 + backward25), 1, -1)
assert arrival[-1] > bins
signal = np.bincount(arrival.astype(int), weights=sign, minlength=bins)[:bins]
spectrum = 2 * abs(np.fft.rfft(signal))**2 / bins
train_ratio = spectrum[1:40001].mean() / (2 * signal.mean())
assert abs(train_ratio / coth(0.025 / (2 * kT)) - 1) < 0.03

# ---- neglected: band bending in both electrodes at 1 V
bend = np.linspace(0, 0.6, 1201)
work_acc = cumulative_trapezoid(e * (density(fermi_bulk + bend) - doping), bend, initial=0)
work_dep = cumulative_trapezoid(e * (doping - density(fermi_bulk - bend)), bend, initial=0)


def bending(drop):
    energy_density = (eps_oxide * drop / thickness)**2 / (2 * eps_silicon)
    return np.interp(energy_density, work_acc, bend), np.interp(energy_density, work_dep, bend)


oxide_drop = brentq(lambda drop: drop + sum(bending(drop)) - 1.0, 0.1, 1.0)
accumulation, depletion = bending(oxide_drop)
bent = dict(fermi=fermi_bulk + accumulation, drop=oxide_drop)
bent_factor = current(1.0, **bent) / current(1.0)
assert abs(noise_ratio(1.0, **bent) - 1) < 1e-8
# independent check: integrate the Poisson equation outward from the bulk
slope = (density(fermi_bulk + 1e-4) - density(fermi_bulk - 1e-4)) / 2e-4
screening = np.sqrt(eps_silicon / (e * slope))


def poisson(x, y):
    return [y[1], e * screening**2 / eps_silicon * (density(fermi_bulk + y[0]) - doping)]


def surface(x, y):
    return y[0] - accumulation


surface.terminal = True
profile = solve_ivp(poisson, (0, 40), [1e-4, 1e-4], events=surface, rtol=1e-7, atol=1e-10)
assert profile.status == 1
surface_charge = eps_silicon * profile.y[1, -1] / screening
assert abs(surface_charge / (eps_oxide * oxide_drop / thickness) - 1) < 0.01

# ---- neglected: slow traps that block the current near them
trap_density, blocked = 1e14, np.pi * thickness**2     # per m2 per eV, m2
tau_min, tau_max = 1e-6, 1e3
log_span = np.log(tau_max / tau_min)
I1 = current(1.0)
active_traps = trap_density * area * kT
current_step = I1 * blocked / area
corner = active_traps * current_step**2 / (log_span * 2 * e * I1)
lorentz = quad(lambda t: 4 * np.exp(-t), 0, np.inf, weight='cos', wvar=2.0)[0]
assert abs(lorentz - 4 / (1 + 2.0**2)) < 1e-6
log_tau = np.linspace(np.log(tau_min), np.log(tau_max), 4001)
tau = np.exp(log_tau)
trap_energy = np.linspace(-1, 1, 4001)
filling = expit(trap_energy / kT) * expit(-trap_energy / kT)
per_trap = trapezoid(4 * current_step**2 * tau / (1 + (2 * np.pi * corner * tau)**2), log_tau)
trap_noise = trap_density * area * trapezoid(filling, trap_energy) * per_trap / log_span
assert abs(trap_noise / (2 * e * I1) - 1) < 0.01


# ---- neglected: current that crosses in two steps through a trap
def two_step_fano(rate_in, rate_out, h=1e-3):
    def growth(chi):
        generator = [[-rate_in, rate_out * np.exp(chi)], [rate_in, -rate_out]]
        return np.linalg.eigvals(np.array(generator)).real.max()
    plus, zero, minus = growth(h), growth(0.0), growth(-h)
    return (plus - 2 * zero + minus) / h**2 / ((plus - minus) / (2 * h))


fano = two_step_fano(1.0, 1.0)
assert abs(fano - 0.5) < 1e-4
assert abs(two_step_fano(1.0, 3.0) - (1 + 9) / 16) < 1e-4
trap_share = 0.10

# ---- neglected: series resistance, unequal temperature, finite transmission
series = 100.0
slope_1V = (current(1.001) - current(0.999)) / 0.002
series_loss = 1 - 1 / (1 + slope_1V * series)**2
hot_ratio = noise_ratio(0.025, temp_right=T + 10)
assert abs(hot_ratio / noise_ratio(0.025) - 1) > 1e-3
rates_1V = event_rates(1.0)
pauli_share = rates_1V[2] / (rates_1V[0] + rates_1V[1])
match_factor = current(0.025, transmission=matched) / current(0.025)
field = 1.0 / thickness / 1e8
breakdown = 10.0
hot_T = 398.15
assert abs(noise_ratio(0.05, temp=hot_T) / coth(0.05 / (2 * kb * hot_T)) - 1) < 1e-8

print(f"temperature {T:.0f} K, kT = {kT*1e3:.3f} meV")
print(f"oxide thickness {thickness*1e9:.1f} nm, area {area*1e12:.0f} um2")
print(f"barrier {barrier:.1f} eV, oxide mass {mass_oxide:.1f} m0")
print(f"silicon masses: long. {mass_long:.2f}, trans. {mass_trans:.2f} m0")
print(f"summed transverse mass of six valleys {transverse_mass:.3f} m0")
print(f"doping {doping/1e6:.1e} cm^-3, Fermi level above edge {fermi_bulk:.4f} eV")
print(f"WKB transmission at Fermi level, 0 V: {wkb(probe, 0.0)[0]:.3e}")
print(f"WKB transmission at Fermi level, 1 V: {wkb(probe, 1.0)[0]:.3e}")
print(f"forward rate at 25 mV {forward25:.4e} 1/s")
print(f"backward rate at 25 mV {backward25:.4e} 1/s")
print(f"backward/forward {backward25/forward25:.5f}, exp(-eV/kT) {np.exp(-0.025/kT):.5f}")
print("bias (mV) | current (A) | noise S (A2/Hz) | S/(2eI) | coth(eV/2kT)")
for bias in (0.001, 0.025, 0.050, 0.100, 1.0):
    print(f"{bias*1e3:6.0f} | {current(bias):.4e} | {noise(bias):.4e} | "
          f"{noise_ratio(bias):.5f} | {coth(bias/(2*kT)):.5f}")
print(f"current density at 1 V {I1/area/1e4:.3f} A/cm2")
print(f"zero-bias conductance {conductance:.4e} S")
print(f"I/(GV) at 1 mV {1 + departure(0.001):.5f}")
print(f"Johnson noise 4kTG {johnson:.4e} A2/Hz; from rates {noise(0.0):.4e} A2/Hz")
wrong_sum = (johnson + 2 * e * current(0.025)) / noise(0.025)
print(f"(4kTG + 2eI)/S at 25 mV {wrong_sum:.4f}")
print(f"bias where S exceeds 2eI by 1 percent: {bias_one_percent*1e3:.1f} mV")
print(f"same bias at {hot_T:.2f} K: {kb*hot_T*np.log(201)*1e3:.1f} mV")
print(f"S/(2eI) at 50 mV and {hot_T:.2f} K: {noise_ratio(0.05, temp=hot_T):.4f}")
print(f"chains, eV/kT = 1.5: coth {chain_coth:.4f}")
print(f"chains, peak D {weak_theory[2]:.4f}: variance/mean {weak[1]/weak[0]:.4f}")
print(f"chains, peak D {strong_theory[2]:.4f}: variance/mean {strong[1]/strong[0]:.4f}")
print(f"  same with D^2 term from scattering: {strong_theory[1]/strong_theory[0]:.4f}")
print(f"simulated event train at 25 mV: S/(2eI) {train_ratio:.4f}")
print(f"D^2 reduction of noise at 1 V: {pauli_share:.2e} (fraction)")
print(f"quantum frequency scale kT/h {const.k*T/const.h/1e12:.3f} THz")
print(f"right electrode 10 K hotter, 25 mV, WKB: S/(2eI) {hot_ratio:.4f}")
print(f"band bending at 1 V: oxide {oxide_drop:.3f} V, "
      f"accumulation {accumulation:.3f} V, depletion {depletion:.3f} V")
print(f"semiclassical WKB current factor from band bending at 1 V {bent_factor:.3f}")
print(f"current factor from wave matching with equal velocities and one mass at 25 mV {match_factor:.3f}")
print(f"series {series:.0f} ohm: shot-noise loss at 1 V {series_loss*100:.4f} percent")
print(f"oxide field at 1 V without band bending {field:.2f} MV/cm; rough breakdown {breakdown:.0f} MV/cm")
print(f"two-step trap current: noise/(2eI) {fano:.3f} for equal rates")
print(f"trap share {trap_share*100:.0f} percent: shot-noise loss "
      f"{trap_share*(1-fano)*100:.2f} percent")
print(f"trap density {trap_density/1e4:.1e} cm^-2 eV^-1, active traps {active_traps:.1f}")
print(f"assumed blocked area per trap {blocked*1e18:.2f} nm2")
print(f"trap times {tau_min:.0e} to {tau_max:.0e} s, log span {log_span:.2f}")
print(f"for the assumed blocked area, trap noise equals shot noise at 1 V at {corner:.3f} Hz")
print("every check passed")
```

Printed output:

```
temperature 300 K, kT = 25.852 meV
oxide thickness 1.5 nm, area 100 um2
barrier 3.1 eV, oxide mass 0.5 m0
silicon masses: long. 0.92, trans. 0.19 m0
summed transverse mass of six valleys 2.052 m0
doping 1.0e+20 cm^-3, Fermi level above edge 0.0652 eV
WKB transmission at Fermi level, 0 V: 5.994e-09
WKB transmission at Fermi level, 1 V: 3.146e-08
forward rate at 25 mV 2.7425e+12 1/s
backward rate at 25 mV 1.0427e+12 1/s
backward/forward 0.38021, exp(-eV/kT) 0.38021
bias (mV) | current (A) | noise S (A2/Hz) | S/(2eI) | coth(eV/2kT)
     1 | 1.2664e-08 | 2.0984e-25 | 51.71045 | 51.71045
    25 | 2.7233e-07 | 1.9433e-25 | 2.22688 | 2.22688
    50 | 4.5872e-07 | 1.9667e-25 | 1.33797 | 1.33797
   100 | 6.4750e-07 | 2.1634e-25 | 1.04269 | 1.04269
  1000 | 3.0374e-06 | 9.7328e-25 | 1.00000 | 1.00000
current density at 1 V 3.037 A/cm2
zero-bias conductance 1.2739e-05 S
I/(GV) at 1 mV 0.99410
Johnson noise 4kTG 2.1106e-25 A2/Hz; from rates 2.1106e-25 A2/Hz
(4kTG + 2eI)/S at 25 mV 1.5352
bias where S exceeds 2eI by 1 percent: 137.1 mV
same bias at 398.15 K: 182.0 mV
S/(2eI) at 50 mV and 398.15 K: 1.6071
chains, eV/kT = 1.5: coth 1.5744
chains, peak D 0.0100: variance/mean 1.5720
chains, peak D 0.3030: variance/mean 1.5009
  same with D^2 term from scattering: 1.5009
simulated event train at 25 mV: S/(2eI) 2.2499
D^2 reduction of noise at 1 V: 1.20e-08 (fraction)
quantum frequency scale kT/h 6.251 THz
right electrode 10 K hotter, 25 mV, WKB: S/(2eI) 2.3611
band bending at 1 V: oxide 0.771 V, accumulation 0.093 V, depletion 0.136 V
semiclassical WKB current factor from band bending at 1 V 3.136
current factor from wave matching with equal velocities and one mass at 25 mV 0.133
series 100 ohm: shot-noise loss at 1 V 0.1070 percent
oxide field at 1 V without band bending 6.67 MV/cm; rough breakdown 10 MV/cm
two-step trap current: noise/(2eI) 0.500 for equal rates
trap share 10 percent: shot-noise loss 5.00 percent
trap density 1.0e+10 cm^-2 eV^-1, active traps 258.5
assumed blocked area per trap 7.07 nm2
trap times 1e-06 to 1e+03 s, log span 20.72
for the assumed blocked area, trap noise equals shot noise at 1 V at 0.591 Hz
every check passed
```
